# Which valleys carry the E1 doublet?

Dear Clara,

Your piezo-electroreflectance on the $E_1$ doublet of GaAs can decide between two assignments: critical points along the $\langle111\rangle$ axes or along the $\langle100\rangle$ axes. A stress along [111] splits the first family in the ratio 1:3, and a stress along [001] splits the second in the ratio 2:4. Each stress leaves the other family unsplit. Here is the derivation, including what strain does to the doublet itself.

## 1. Premises and conventions

The crystal is zinc blende with point group $T_d$, in zero magnetic field, under a small homogeneous strain. The energies read from your spectra are taken to be the zero-field critical energies.

A uniaxial stress $X$ along the unit vector $\mathbf m$ has the components $\sigma_{ij}=X m_i m_j$, with $X>0$ for tension. The $e_{ij}$ are tensor strain components, and $S_{11},S_{12},S_{44}$ are the cubic compliances in Voigt notation:

$$e_{xx}=S_{11}\sigma_{xx}+S_{12}(\sigma_{yy}+\sigma_{zz}),\qquad 2e_{xy}=S_{44}\sigma_{xy},$$

and cyclically. I call the deformation potentials $D_1$ and $D_2$, so that $E_1$ remains the name of the optical transition.

Let $\varepsilon$ be the transition energy at a critical point on the axis $\mathbf n$. For a doublet, $\varepsilon$ is the mean of its two transition energies. I label wave vectors by their components along the reciprocal-lattice vectors, which deform with the crystal, and write $\mathbf q$ for the departure from the unstrained critical point.

## 2. The first-order shift is read at the fixed point

Near a critical point with an invertible curvature matrix $M$, strain adds a constant $\delta$ and a gradient $\mathbf g$, both linear in strain:

$$\varepsilon(\mathbf q)=\varepsilon_0+\tfrac12\mathbf q^{T}M\mathbf q+\delta+\mathbf g^{T}\mathbf q .$$

The new stationary point is $\mathbf q=-M^{-1}\mathbf g$, where

$$\varepsilon=\varepsilon_0+\delta-\tfrac12\mathbf g^{T}M^{-1}\mathbf g .$$

The last term is quadratic in strain. A strain-induced change of $M$ multiplies two factors of $\mathbf q$, each linear in strain, and so contributes at third order. To first order the shift is therefore $\delta$, for minima and saddle points alike.

## 3. Symmetry leaves two constants

A linear shift has the form $\delta=\sum_{ij}A_{ij}(\mathbf n)e_{ij}$ with a symmetric tensor $A$. Two symmetries constrain it:

- A point operation $R$ of the crystal gives $A(R\mathbf n)=R\,A(\mathbf n)R^{T}$.
- Time reversal takes $\mathbf n$ to $-\mathbf n$ and leaves the strain unchanged, so $A(-\mathbf n)=A(\mathbf n)$.

For $\mathbf n$ along $\langle111\rangle$, $T_d$ contains the threefold rotation about $\mathbf n$. For $\mathbf n$ along $\langle100\rangle$, it contains the fourfold rotoinversion, which takes $\mathbf n$ to $-\mathbf n$. The inversion factor cancels in a second-rank tensor, so with time reversal $A$ is invariant under a rotation by $90^\circ$.

In both cases $A$ is thus invariant under a rotation by $\theta$ about $\mathbf n$, with $\theta=120^\circ$ or $90^\circ$. Take axes $p,q$ perpendicular to $\mathbf n$:

- The pair $(A_{pn},A_{qn})$ turns as a vector through $\theta$. It can be invariant only if it vanishes.
- The pair $(A_{pp}-A_{qq},\,2A_{pq})$ turns through $2\theta$, which is $240^\circ$ or $180^\circ$. It vanishes as well.

What remains is a transverse constant $\alpha$ and a longitudinal constant $\beta$:

$$A_{ij}=\alpha\,\delta_{ij}+(\beta-\alpha)\,n_in_j .$$

With $D_1=(2\alpha+\beta)/3$ and $D_2=\beta-\alpha$, the shift becomes

$$\boxed{\;\delta(\mathbf n)=D_1\,\mathrm{tr}\,e+D_2\left(\mathbf n\cdot e\cdot\mathbf n-\tfrac13\mathrm{tr}\,e\right)\;}$$

The point operations and time reversal connect all members of one family, so these share $D_1$ and $D_2$. The two families may have different constants.

## 4. Stress along [111]

Every component of the stress is $\sigma_{ij}=X/3$. Hooke's law gives

$$e_{xx}=e_{yy}=e_{zz}=\tfrac13(S_{11}+2S_{12})X,\qquad e_{xy}=e_{yz}=e_{zx}=\tfrac16S_{44}X .$$

For a $\langle111\rangle$ point write $\mathbf n=(s_1,s_2,s_3)/\sqrt3$ with $s_i=\pm1$. The diagonal strains contribute $\mathrm{tr}\,e/3$ to $\mathbf n\cdot e\cdot\mathbf n$, so

$$\mathbf n\cdot e\cdot\mathbf n-\tfrac13\mathrm{tr}\,e=\tfrac23(s_1s_2+s_2s_3+s_3s_1)e_{xy}=\tfrac19(s_1s_2+s_2s_3+s_3s_1)S_{44}X .$$

The sum of sign products is $3$ for $\pm[111]$ and $-1$ for the other three axes. The traceless shifts are therefore $+\tfrac13D_2S_{44}X$ for one axis and $-\tfrac19D_2S_{44}X$ for three. The splitting, on-axis minus oblique, is

$$\boxed{\;\delta_{\parallel}-\delta_{\rm obl}=\tfrac49D_2S_{44}X\;}$$

For a $\langle100\rangle$ point, $\mathbf n\cdot e\cdot\mathbf n$ is a diagonal strain and equals $\mathrm{tr}\,e/3$. All six points shift together.

## 5. Stress along [001]

Now $e_{zz}=S_{11}X$, $e_{xx}=e_{yy}=S_{12}X$, and the shear components vanish. For the two points $\pm[001]$ the traceless shift is $\tfrac23D_2(S_{11}-S_{12})X$. For the four points on the $x$ and $y$ axes it is $-\tfrac13D_2(S_{11}-S_{12})X$. Hence

$$\boxed{\;\delta_{\parallel}-\delta_{\perp}=D_2(S_{11}-S_{12})X\;}$$

For every $\langle111\rangle$ point $n_x^2=n_y^2=n_z^2=\tfrac13$, so $\mathbf n\cdot e\cdot\mathbf n=\mathrm{tr}\,e/3$ and the family stays together.

| Family | Stress along [111] | Stress along [001] |
|---|---|---|
| $\langle111\rangle$ | 1:3, by $\tfrac49D_2S_{44}X$ | unsplit |
| $\langle100\rangle$ | unsplit | 2:4, by $D_2(S_{11}-S_{12})X$ |

The ratios count points; they are not line strengths. Given that the points belong to one of these two families, and that $D_2$, $S_{44}$ and $S_{11}-S_{12}$ are nonzero, the stress direction that splits $\varepsilon$ identifies the family.

## 6. What strain does inside the doublet

For the $\langle111\rangle$ assignment I use the following model. The conduction state is degenerate in spin alone. The valence state consists of two real orbitals, which transform as a vector perpendicular to $\mathbf n$, times spin. Spin-orbit coupling acts through the spin component along $\mathbf n$, and strain couples the orbitals through a real symmetric matrix. I set $\mathbf g=0$ here, so both transitions are read at the original point. Apart from the common shift already contained in $\delta$, the valence Hamiltonian is

$$H_v=\tfrac12\Delta_1\,\tau_y\sigma_n+u\,\tau_z+v\,\tau_x ,$$

where the Pauli matrices $\tau$ act on the orbitals and $\sigma_n$ on the spin, and $u,v$ are linear in strain. The three terms anticommute pairwise and each Pauli product squares to one, so

$$H_v^2=\left(\tfrac14\Delta_1^2+w^2\right)\mathbf 1,\qquad w^2=u^2+v^2 .$$

Since $\mathrm{tr}\,H_v=0$, the levels are $\pm\rho$, each twice, with $\rho=\sqrt{\Delta_1^2/4+w^2}$. A transition energy is the conduction energy minus the valence energy:

$$E_{\mp}(\mathbf n)=E_1+\tfrac12\Delta_1+\delta(\mathbf n)\mp\rho(\mathbf n).$$

Here $E_1$ and $E_1+\Delta_1$ are the unstrained energies. The mean of the two lines does not contain $w$, so it follows the table of Section 5.

Under [111] stress, the strain is invariant under the threefold rotation about [111]. For the on-axis valley, the orbital coupling must share this invariance. A traceless real symmetric $2\times2$ matrix turns through $240^\circ$ under that rotation, so it vanishes: $w=0$ and $\rho=\Delta_1/2$. The same rotation permutes the three oblique valleys, which therefore share one value of $w$. The splittings of the individual lines, on-axis minus oblique, are

$$\text{lower: }\tfrac49D_2S_{44}X+\left(\rho-\tfrac12\Delta_1\right),\qquad \text{upper: }\tfrac49D_2S_{44}X-\left(\rho-\tfrac12\Delta_1\right),$$

with $\rho$ taken for the oblique valleys. Their average returns the valley splitting.

Under [001] stress, twofold rotations about the cube axes preserve the strain and connect the four $\langle111\rangle$ axes. All four have the same $\rho$, so two lines remain. Their separation $2\rho$ may grow, but this is no splitting between valleys.

## 7. A worked case

Take a zinc-blende model of the $E_1$ doublet with $\langle111\rangle$ points. Its assumed parameters are:

- unstrained energies: $E_1=$ 2.9 eV and $\Delta_1=$ 0.22 eV;
- deformation potentials: $-D_1=$ 6 eV and $D_2=$ 8 eV;
- compliances: $S_{11}=$ 1.2 × 10⁻¹¹ Pa$^{-1}$, $-S_{12}=$ 4 × 10⁻¹² Pa$^{-1}$ and $S_{44}=$ 1.7 × 10⁻¹¹ Pa$^{-1}$;
- coupling in the oblique valleys at the stress used: $w=$ 0.03 eV.

The results belong to this model, not to GaAs itself. Apply a compression of magnitude 10⁹ Pa along [111], so that $X$ is negative.

The common shift $D_1(S_{11}+2S_{12})X$ is 24.0 meV. The traceless shifts are -45.3 meV on axis and 15.1 meV for the oblique valleys. In the oblique valleys, $\rho-\Delta_1/2$ is 4.0 meV. The four lines are:

| Valleys | Lower line (eV) | Upper line (eV) | Mean (eV) |
|---|---|---|---|
| on-axis (1) | 2.8787 | 3.0987 | 2.9887 |
| oblique (3) | 2.9351 | 3.1631 | 3.0491 |

The lower line splits by -56.4 meV and the upper by -64.5 meV. The means differ by -60.4 meV, which is $\tfrac49D_2S_{44}X$. The negative sign places the on-axis valley below the other three.